# Effective Energy Shift of a Slow Trap Coupled to a Fast Trap

**Q.** Two electron traps sit near each other in a gate oxide. One switches thousands of times per second, the other about once per second, and they repel. You want to discard the fast one and keep a single slow trap with a shifted level. Before I judge the shift, what is the model?

**A.** The slow trap S and the fast trap F each hold zero or one extra electron, $n_s,n_f\in\{0,1\}$. Both exchange electrons with one reservoir, the transistor channel, at temperature $T$ and Fermi level $\mu$. I measure the trap levels $E_s$ and $E_f$ from $\mu$, so the energy that enters the grand canonical weight is

$$H=E_sn_s+E_fn_f+J\,n_sn_f,\qquad J>0 .$$

A filled state has degeneracy $g_s$ or $g_f$ relative to the empty one. For an empty singlet that takes up an unpaired electron this is 2. The two spins are taken as independent.

**Q.** Then eliminate F. What does S see?

**A.** Sum the weights over $n_f$ at fixed $n_s=n$. The terms containing F form its conditional partition function

$$Z_n=1+g_f\,e^{-(E_f+nJ)/kT}.$$

The total weight of "S empty" is $Z_0$, and that of "S filled" is $g_se^{-E_s/kT}Z_1$. Their ratio is

$$\frac{P_1}{P_0}=g_s\,e^{-E_s/kT}\,\frac{Z_1}{Z_0}.$$

A lone trap at level $E_s+\Delta$ would have $P_1/P_0=g_se^{-(E_s+\Delta)/kT}$. Equating the two gives

$$\boxed{\Delta=-kT\ln\frac{Z_1}{Z_0}}$$

Since $J>0$, $Z_1<Z_0$ and $\Delta>0$: repulsion raises the slow level.

**Q.** You never used the fact that F is fast.

**A.** It is not needed for this ratio. The sum is an equilibrium identity and holds for any switching speeds. Speed matters for whether S behaves as a memoryless two-state process.

**Q.** I would have guessed $\Delta=J\langle n_f\rangle$. Why is that wrong?

**A.** Because F responds to S. Let $f(J')$ be the occupancy of F when its level is $E_f+J'$:

$$f(J')=\frac{g_fe^{-(E_f+J')/kT}}{1+g_fe^{-(E_f+J')/kT}} .$$

Write $f_0=f(0)$ for S empty and $f_1=f(J)$ for S filled; then $f_n=1-1/Z_n$. Differentiating $-kT\ln Z_1$ with respect to the coupling gives $f$, and $\Delta=0$ at zero coupling, so

$$\Delta=\int_0^J f(J')\,dJ' .$$

The integrand falls from $f_0$ to $f_1$, hence $Jf_1\le\Delta\le Jf_0$. The shift is the work of switching on the repulsion while F readjusts.

For weak coupling, $df/dJ'=-f(1-f)/kT$ gives

$$\Delta\simeq Jf_0-\frac{J^2f_0(1-f_0)}{2kT},\qquad J\ll kT .$$

The mean repulsion felt in the presence of an undisturbed F is thus the first-order term.

**Q.** And for strong coupling? Does the shift grow with $J$ without limit?

**A.** No. Since $Z_1\ge1$,

$$\Delta\le kT\ln Z_0 .$$

There are three simple regimes:

- If $E_f\gg kT$, F is empty in either case and $\Delta\to0$.
- If $E_f+J\ll-kT$, F is filled in either case and $\Delta\to J$.
- If $E_f\ll-kT$ but $E_f+J\gg kT$, filling S evicts the electron from F. Then $Z_0\simeq g_fe^{-E_f/kT}$, $Z_1\simeq1$, and $\Delta\simeq-E_f+kT\ln g_f$.

In the third regime $J$ has dropped out. The price is that of returning F's electron to the channel, plus the loss of its spin degeneracy.

**Q.** Give me numbers, with a $J$ that comes from somewhere.

**A.** Take a 5 nm SiO$_2$ film at 2 MV/cm, so 1 V across the oxide, at 300 K with $kT=25.85$ meV. S lies at depth $z_s=1.0$ nm from the channel, F at $z_f=0.5$ nm, with lateral distance $\rho=1.0$ nm. Treat channel and gate as perfect conductors at fixed potentials. With oxide thickness $L$, the image charges give

$$J=\frac{e^2}{4\pi\epsilon_0\epsilon_{ox}}\sum_{m=-\infty}^{\infty}\left[\frac1{\sqrt{\rho^2+(z_s-z_f-2mL)^2}}-\frac1{\sqrt{\rho^2+(z_s+z_f-2mL)^2}}\right],$$

which is 123.7 meV here. The sum is taken symmetrically in $m$.

I choose $E_s=-70$ meV, $E_f=-40$ meV and $g_s=g_f=2$. Then

$$Z_0=1+2e^{40/25.85}=10.40,\qquad Z_1=1+2e^{-83.7/25.85}=1.079,$$

$$\Delta=25.85\,\ln\frac{10.40}{1.079}\ \text{meV}=58.6\ \text{meV}=0.0043\ \text{Ry}.$$

The occupancies are $f_0=0.904$ and $f_1=0.073$. The bounds $Jf_1=9.0$ meV and $Jf_0=111.8$ meV are far apart, and neither $f_0$ nor $f_1$ gives the shift. The average over both states of S gives $J\langle n_f\rangle=34.0$ meV, also well off. The ceiling $kT\ln Z_0$ is 60.5 meV, and the eviction estimate is $40+25.85\ln2=57.9$ meV. This pair is close to the third regime, though $E_f$ is only about $-1.5\,kT$. The estimate neglects 2.6 meV in $kT\ln Z_0$ and 2.0 meV in $kT\ln Z_1$; these largely cancel in $\Delta$, so the agreement to 0.7 meV is partly an accident of the chosen levels.

The effective level is $-70+58.6=-11.4$ meV, and $P_1/P_0=2e^{11.4/25.85}=3.11$. With F held empty it would be 30.0.

**Q.** That is occupancy. A telegraph signal gives times. How do the slow rates average?

**A.** Let $c(n_f)$ and $e(n_f)$ be the capture and emission rates of S at given $n_f$. Exchange with a single equilibrium reservoir requires detailed balance:

$$\frac{c(n_f)}{e(n_f)}=g_s\,e^{-(E_s+Jn_f)/kT}.$$

With $P(n_s,n_f)$ the joint probability, the marginal obeys

$$\frac{dP_1}{dt}=\sum_{n_f}\left[c(n_f)P(0,n_f)-e(n_f)P(1,n_f)\right].$$

This is not closed, because it needs the joint probabilities. Here the speed of F enters. Let F capture at rate $a$ and emit at rate $b$ while S is empty, with $\Gamma_0=a+b$ and $f_0=a/\Gamma_0$. Define the departure from conditional equilibrium $x=P(0,1)-f_0P_0$. Since $P(0,0)=P_0-P(0,1)$,

$$\frac{dx}{dt}=aP_0-(a+b)P(0,1)+O(r)=-\Gamma_0x+O(r),$$

where $r$ is the size of the slow rates; every omitted term is a slow rate times a probability. Once the initial transient, which decays as $e^{-\Gamma_0t}$, has fallen below $r/\Gamma_0$, $x=O(r/\Gamma_0)$. The same holds for S filled, with relaxation rate $\Gamma_1$. To leading order

$$\frac{dP_1}{dt}=\bar c\,P_0-\bar e\,P_1,$$

$$\bar c=(1-f_0)c(0)+f_0c(1),\qquad \bar e=(1-f_1)e(0)+f_1e(1).$$

**Q.** You average capture with one distribution and emission with another. Why should their ratio still give your $\Delta$?

**A.** Multiply each average by its partition function, using $1-f_n=1/Z_n$ and $f_n=g_fe^{-(E_f+nJ)/kT}/Z_n$:

$$Z_0\bar c=c(0)+g_fe^{-E_f/kT}c(1).$$

Insert detailed balance for both capture rates:

$$Z_0\bar c=g_se^{-E_s/kT}\left[e(0)+g_fe^{-(E_f+J)/kT}e(1)\right]=g_se^{-E_s/kT}Z_1\bar e .$$

The factor $e^{-J/kT}$ from the slow rate is just what turns F's weight at $n_s=0$ into its weight at $n_s=1$. Therefore $\bar c/\bar e=g_se^{-(E_s+\Delta)/kT}$. The shift fixes the ratio; how it is shared between capture and emission depends on the individual rates.

**Q.** Show me how it is shared in your example.

**A.** That needs a rate model. I use classical lattice barriers with reorganisation energy $\lambda$ and prefactor $k_0$. At trap energy $E$,

$$c=g\,k_0e^{-(\lambda+E)^2/4\lambda kT},\qquad e=k_0e^{-(\lambda-E)^2/4\lambda kT}.$$

The squares differ by $4\lambda E$, so detailed balance holds. For S I take $\lambda=2.4$ eV and $k_0=10^{10}$ s$^{-1}$; for F, 2.0 eV and $10^{12}$ s$^{-1}$. The results are:

- Mean capture time: 0.158 s with F held empty, 0.881 s with F active.
- Mean emission time: 4.74 s with F held empty, 2.74 s with F active.

Capture slows by a factor 5.6 and emission quickens by 1.7. The product is 9.6, which is $Z_0/Z_1$. In this rate model about half of $J$ enters each barrier, so a filled F lowers $c$ and raises $e$ by a factor of about 11. Capture is averaged with $f_0=0.904$ and emission with $f_1=0.073$; even so, 46% of emissions occur while F is filled. With an exactly even split, capture changes more for any level of F. The split belongs to the barrier model: if only a tenth of the level shift entered the capture barrier, capture would slow by 1.5 and emission quicken by 6.3, with the same product.

**Q.** Are those mean times approximate, since you dropped terms of order $r/\Gamma$?

**A.** They hold at any speed of F, if each jump changes one trap. In a long stationary record of length $t$, S is empty for a total time $P_0t$. The number of exits is $t$ times the stationary flux $\sum_{n_f}P(0,n_f)c(n_f)$. In equilibrium $P(0,n_f)$ is $P_0$ times the conditional Boltzmann probability, so the flux is $P_0\bar c$ and the mean stay is

$$\tau_c=\frac{P_0t}{P_0\bar c\,t}=\frac1{\bar c}.$$

Likewise $\tau_e=1/\bar e$.

**Q.** Then what goes wrong when F is not fast?

**A.** The distribution of the stays. I compute its second moment for S empty. Let $\pi=(1-f_0,f_0)$ be a row vector, $K$ the generator of F with $\pi K=0$, $D=\mathrm{diag}[c(0),c(1)]$, and $M=D-K$. Detailed balance makes the entry flux $P(1,n_f)e(n_f)$ equal to $P(0,n_f)c(n_f)$, so a stay starts with distribution $\pi D/\bar c$. The survival probability is

$$S(t)=\frac{\pi D}{\bar c}\,e^{-Mt}\mathbf 1 .$$

Because $\pi K=0$, $\pi M=\pi D$ and hence $\pi DM^{-1}=\pi$. Then

$$\langle t^2\rangle=\int_0^\infty2t\,S\,dt=\frac{2}{\bar c}\,\pi DM^{-2}\mathbf 1=\frac2{\bar c}\,\pi u,\qquad Mu=\mathbf 1 .$$

To solve for $u$, take the column $v$ with entries $c(n_f)-\bar c$. It has $\pi v=0$, and for a two-state chain this implies $Kv=-\Gamma_0v$. Indeed the first entry of $Kv$ is $a(v_1-v_0)$, while $\pi v=0$ gives $v_0=-f_0(v_1-v_0)$; with $a=f_0\Gamma_0$ the entry is $-\Gamma_0v_0$. The second follows in the same way.

Next, $D\mathbf 1=\bar c\mathbf 1+v$ and $Dv=\sigma^2\mathbf 1+\hat cv$, where $\sigma^2=\pi Dv$ is the variance of $c$. The determinant of $D$ in this basis gives $\bar c\hat c-\sigma^2=c(0)c(1)$. Put $u=\alpha\mathbf 1+\beta v$ into $Mu=\mathbf 1$:

$$\alpha\bar c+\beta\sigma^2=1,\qquad \alpha+\beta(\hat c+\Gamma_0)=0 .$$

Eliminating $\beta$,

$$\alpha\bar c=\frac{\bar c(\hat c+\Gamma_0)}{\bar c(\hat c+\Gamma_0)-\sigma^2}=\frac{\bar c(\hat c+\Gamma_0)}{\bar c\Gamma_0+c(0)c(1)} .$$

Since $\pi u=\alpha$, the squared coefficient of variation is $CV^2=\langle t^2\rangle\bar c^2-1=2\alpha\bar c-1$, or

$$CV^2-1=\frac{2\sigma^2}{\bar c\,\Gamma_0+c(0)c(1)} .$$

If $c(0)=c(1)$, then $v=0$ and the stay is exponential anyway. For filled stays, replace $c$ by $e$, $\Gamma_0$ by $\Gamma_1$, and $f_0$ by $f_1$ in the mean and variance. An exponential distribution has $CV^2=1$; the excess vanishes as $1/\Gamma_0$ for a fast F.

**Q.** How large is the excess here?

**A.** With $\Gamma_0=1.9\times10^4$ s$^{-1}$ and $\Gamma_1=2.1\times10^4$ s$^{-1}$ it is $2.7\times10^{-4}$ for capture and $8\times10^{-5}$ for emission. The slow relaxation rate of the full four-state master equation differs from $\bar c+\bar e$ by $1.7\times10^{-4}$ of the latter. Making F ten times faster cuts this tenfold.

Now slow all rates of F by the factor $2\times10^{-4}$, so that both traps switch on similar time scales. The formula gives $CV^2=1.717$ for capture and 1.299 for emission. A simulated trajectory with 145,035 stays of each kind gives 1.717 and 1.309. Its mean times, 0.883 s and 2.739 s, agree with the unchanged predictions 0.881 s and 2.741 s within sampling error. Means alone cannot reveal that F has become slow.

**Q.** If I measure the times against temperature, does an Arrhenius plot return $E_s+\Delta$?

**A.** No, because $\Delta$ is a free energy. Hold $E_s$, $E_f$ and $J$ fixed and differentiate $\ln(P_1/P_0)=\ln g_s-E_s/kT+\ln Z_1-\ln Z_0$:

$$-\frac{\partial\ln(P_1/P_0)}{\partial(1/kT)}=E_s+U,\qquad U=(E_f+J)f_1-E_ff_0 .$$

Here $U=83.7\times0.073+40\times0.904=42.3$ meV. At 300 K the local slope of the plot for the ratio of times gives $-70+42.3=-27.7$ meV, although the effective level is $-11.4$ meV. The difference $U-\Delta=-16.3$ meV is $T$ times the entropy change of F on filling S. It is negative because F goes from mostly filled, with two spin states, to mostly empty. These slopes assume levels fixed relative to $\mu$. In a transistor at fixed oxide field $\mu$ drifts with temperature, here by roughly $-0.2$ meV/K relative to the band edge. That alone moves the slope of a lone trap by about $-65$ meV, and that of the pair by this amount times $1-(f_0-f_1)$, about $-11$ meV.

**Q.** Trap depth can be read from how the ratio of times moves with bias. Does F disturb that too?

**A.** Yes. Suppose an increase $dV$ of the oxide voltage lowers the levels by $L_s\,e\,dV$ and $L_f\,e\,dV$. Since $\partial(kT\ln Z_n)/\partial E_f=-f_n$,

$$\frac{d}{d(eV)}\left[kT\ln\frac{P_1}{P_0}\right]=L_s-L_f(f_0-f_1).$$

In a uniform field with the channel level fixed at the interface, each lever arm is depth over thickness: 0.20 and 0.10. The slope is $0.20-0.10\times0.831=0.117$. Read as a lone trap, S would appear at $0.117\times5=0.58$ nm instead of 1.0 nm.

The channel level does move. A rough estimate, with one subband filling, its energy rising in a triangular well and depletion charge neglected, adds 0.13 to both lever arms. This suits channel doping up to a few $10^{17}$ cm$^{-3}$; near $10^{18}$ cm$^{-3}$ depletion takes most of the charge at 2 MV/cm, the motion about doubles, and the numbers below no longer apply. The slope becomes $0.33-0.23\times0.831=0.139$. Subtracting the 0.13 as for a lone trap would leave a slope, and so an apparent depth, that is zero within the accuracy of this estimate. The correction must itself be multiplied by $1-(f_0-f_1)$ before it is subtracted.

**Q.** What would break the shift itself?

**A.** Loss of equilibrium with a single reservoir. Let F also emit one way to the gate at $1.7\times10^4$ s$^{-1}$, equal to its capture rate from the channel when S is empty. The shift inferred from $P_1/P_0$ falls from 58.6 to 23.3 meV. With all rates of F, including this leak, multiplied by $10^{-6}$, it becomes 29.8 meV. The ratio then depends on kinetics, and no function of the levels alone can give it.

Direct electron transfer between the traps is milder. If it obeys detailed balance, the Boltzmann ratio and $\Delta$ survive, but the extra flux changes the mean stays. An imposed rate of 1 s$^{-1}$ from S to F, with its reverse, shortens the mean capture time from 0.881 to 0.249 s.

**Q.** How close is all this to a real transistor?

**A.** The oxide thickness and field roughly suit an input/output n-channel device in strong inversion; the field is about a fifth of a rough 10 MV/cm breakdown field. The trap levels, barriers and prefactors are chosen values, and the pair is deliberately close, so $J$ is much larger than for widely spaced traps. A real channel is not a perfect conductor. If silicon screens only as a dielectric, $J$ rises to 209 meV, yet $\Delta$ moves only to 60.5 meV, because it is already near its ceiling. An inversion layer, whose electrons lie about 2 nm inside the silicon, screens weakly at this range and gives a $J$ nearer the upper value. The times are less robust than $\Delta$: at 209 meV they become 1.42 s and 4.12 s, factors of 9.0 and 1.15 relative to an empty F. Raising the temperature to 398 K, with the same levels and $J=123.7$ meV, moves $\Delta$ from 58.6 to 63.2 meV. The unknown degeneracy matters more: $g_f=1$ gives 44.0 meV and $g_f=1/2$ gives 30.8 meV. For gate exchange relative to channel exchange, a tunnelling estimate with a 3.1 eV barrier, oxide mass $0.5\,m_e$ and no lattice barrier towards the gate is $1.7\times10^{-3}$ for S and far less for F. It is sensitive to the mass: $3\times10^{-2}$ at $0.42\,m_e$ and above 1 at $0.3\,m_e$. With the lattice barrier kept, the share for S stays below $10^{-3}$ over this range, so the single-reservoir assumption is reasonable for these parameters. It must be re-examined for thinner oxides or traps nearer the gate. The remaining estimates are in the numerical output.

## Computed results

```
T = 300 K, kT = 25.85 meV; g_s = 2, g_f = 2
oxide 5.0 nm, field 2.0 MV/cm, oxide voltage 1.00 V
depths: slow 1.0 nm, fast 0.5 nm; lateral distance 1.0 nm
E_s = -70 meV, E_f = -40 meV from Fermi level
reorganisation: slow 2.4 eV, fast 2.0 eV
prefactors: slow 1e+10 1/s, fast 1e+12 1/s
J, conducting channel and gate = 123.7 meV
Z_0 = 10.397, Z_1 = 1.0786
f_0 = 0.9038, f_1 = 0.0729
shift = 58.58 meV = 0.00431 Ry
bounds J f_1 = 9.01 meV, J f_0 = 111.77 meV
ceiling kT ln Z_0 = 60.53 meV
mean-field J<n_f> = 34.01 meV
largest shift error, 200 random cases = 6.2e-10 meV
effective slow level E_s + shift = -11.42 meV
P_1/P_0: with F 3.111, F always empty 29.99
mean capture time: with F 0.881 s, F empty 0.158 s
mean emission time: with F 2.741 s, F empty 4.744 s
fast relaxation rates: n_s=0 1.896e+04, n_s=1 2.096e+04 1/s
CV^2 - 1: capture 2.66e-04, emission 7.89e-05
two-state relaxation rate error: 1.72e-04; F 10x faster 1.72e-05
F slowed by factor 2e-04: CV^2 capture 1.717, emission 1.299
  trajectory: CV^2 capture 1.717, emission 1.309
  trajectory: mean capture 0.883 s, emission 2.739 s
  trajectory stays: empty 145035, filled 145035
U = 42.25 meV, T S = U - shift = -16.33 meV
Arrhenius energy E_s + U = -27.75 meV
bias slope, fixed channel level: 0.1169 eV/V; F absent 0.2000 eV/V
apparent depth of slow trap = 0.585 nm
Sizes of neglected effects:
J with silicon as dielectric only = 209.2 meV
  shift for that J = 60.46 meV
shift with g_f = 1: 43.99 meV; g_f = 1/2: 30.75 meV
shift at 398 K, same levels = 63.22 meV
channel density = 4.31e+12 1/cm2 (depletion neglected)
masses (rough): transverse 0.19, longitudinal 0.92 m_e
Fermi level above lowest subband = 16.0 meV
subband above band edge, triangular well = 133 meV
channel level motion = 0.1304 eV/V
  slope with motion: 0.1390 eV/V; F absent 0.3304 eV/V
oxide barrier 3.1 eV, oxide mass 0.5 m_e (rough)
gate/channel exchange, upper estimate: slow 1.7e-03, fast 1.4e-10
trap-trap transfer / channel exchange, estimate = 8.8e-10
with 1 /s transfer imposed: mean capture time 0.249 s
imposed gate leak of F = 1.71e+04 1/s: shift 23.31 meV
  same, all F rates times 1e-6: shift 29.82 meV
field / rough breakdown field of 10 MV/cm = 0.20
```
